# Why correct bulk gaps do not fix confined subbands: a numerical check

```python
"""
Result under test: correct bulk gaps alone do not fix confined subbands.
Zincblende model: cation s, anion px, py, pz; anion p energy is zero.
Eg: Gamma gap; V: s-p coupling; P = V^2/3; w: s-s coupling parameter.
G(k) = 12 - sum of cos(k.R) over the 12 fcc neighbours R.
Claim: E^2 - (Eg + w G) E - P G = 0 for the conduction band.
An anion-terminated (001) film with N cation planes samples that band at
kz = n pi/L, L = (N+1)a/2, where a is the cubic lattice constant.
Energies are in eV, lengths in nm, masses in free-electron masses.
Material inputs are rough InGaAs-like values, not fitted measurements.
"""
from collections import namedtuple
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

Model = namedtuple("Model", "gap P w")
H2M = const.hbar**2 / (2 * const.m_e * const.e) * 1e18
KT = const.k * 300 / const.e
A0, GAP, MASS = 0.587, 0.75, 0.043
WRONG_MASS, SOFT_X = 0.080, 3.0

BONDS = np.array([[1, 1, 1], [-1, -1, 1], [1, -1, -1], [-1, 1, -1]]) * A0 / 4
FCC = np.array([r for r in itertools.product((-1, 0, 1), repeat=3)
                if sum(abs(x) for x in r) == 2]) * A0 / 2


def curvature(mass):
    return H2M / (mass * A0**2)


def model_from_data(mass, x_energy):
    m_coef = curvature(mass)
    w = (x_energy * (x_energy - GAP) / 16 - GAP * m_coef) / (x_energy - GAP)
    return Model(GAP, GAP * (m_coef - w), w)


def band(model, G):
    b = model.gap + model.w * G
    return (b + np.sqrt(b * b + 4 * model.P * G)) / 2


def structure(k):
    return 12 - np.cos(FCC @ np.asarray(k)).sum()


def bulk_edge(model, k):
    """Conduction energy by diagonalizing the explicit four-orbital matrix."""
    k = np.asarray(k, dtype=float)
    H = np.zeros((4, 4), dtype=complex)
    H[0, 0] = model.gap + 12 * model.w - model.w * np.cos(FCC @ k).sum()
    for b in BONDS:
        H[0, 1:] += np.sqrt(3 * model.P) * b / np.linalg.norm(b) * np.exp(1j * k @ b)
    return np.linalg.eigvalsh(H, UPLO="U")[-1]


def film_levels(model, N, kx=0.0, ky=0.0, cation_ends=False):
    """Conduction levels by diagonalizing all orbitals of the film."""
    H = np.zeros((4 * N + 3, 4 * N + 3), dtype=complex)
    kp = np.array([kx, ky])
    V = np.sqrt(3 * model.P)
    for j in range(N):
        H[j, j] += model.gap + 12 * model.w
        for b in BONDS:
            layer = j + 1 if b[2] > 0 else j
            start = N + 3 * layer
            H[j, start:start + 3] += V * b / np.linalg.norm(b) * np.exp(1j * kp @ b[:2])
        for r in FCC:
            other = j + int(round(2 * r[2] / A0))
            if 0 <= other < N:
                H[j, other] -= model.w * np.exp(1j * kp @ r[:2])
    if cation_ends:
        keep = np.r_[0:N, N + 3:4 * N]
        H = H[np.ix_(keep, keep)]
    if kx == 0 and ky == 0:
        H = H.real
    return np.linalg.eigvalsh(H, UPLO="U")[-N:]


def plane_mass(model, N, n=1):
    q = n * np.pi / (N + 1)
    G = 8 * (1 - np.cos(q))
    E = band(model, G)
    slope = (model.P + model.w * E) / (2 * E - model.gap - model.w * G)
    return H2M / (slope * A0**2 / 2 * (1 + np.cos(q)))


ref = Model(GAP, GAP * curvature(MASS), 0.0)
x_ref = band(ref, 16.0)
models = {"A": ref, "B": model_from_data(WRONG_MASS, x_ref),
          "C": model_from_data(MASS, SOFT_X)}
masses = {"A": MASS, "B": WRONG_MASS, "C": MASS}
X_POINT = np.array([2 * np.pi / A0, 0, 0])
L_POINT = np.ones(3) * np.pi / A0
rng = np.random.default_rng(4)

# Bulk equation, edge data, isotropic mass and leading nonparabolicity.
bulk_data, alpha = {}, {}
for name, model in models.items():
    assert model.P > 0
    for k in rng.uniform(-2 * np.pi / A0, 2 * np.pi / A0, (20, 3)):
        assert abs(bulk_edge(model, k) - band(model, structure(k))) < 1e-10
    gamma = bulk_edge(model, [0, 0, 0])
    x_edge, l_edge = bulk_edge(model, X_POINT), bulk_edge(model, L_POINT)
    assert abs(gamma - GAP) < 1e-10
    for direction in ([0, 0, 1], [1, 1, 0], [1, 1, 1]):
        k = 0.01 * np.array(direction) / np.linalg.norm(direction)
        measured_mass = H2M * 0.01**2 / (bulk_edge(model, k) - gamma)
        assert abs(measured_mass / masses[name] - 1) < 1e-3
    bulk_data[name] = (gamma, x_edge, l_edge, measured_mass)
    k_small = np.array([0, 0, 0.01 / A0])
    eps = curvature(masses[name]) * structure(k_small)
    alpha[name] = model.P / (curvature(masses[name]) * GAP**2)
    measured_alpha = (eps - (bulk_edge(model, k_small) - GAP)) / eps**2
    # The next expansion term is below one part in a thousand here.
    assert abs(measured_alpha / alpha[name] - 1) < 2e-3
assert abs(bulk_data["A"][1] - bulk_data["B"][1]) < 1e-10
assert abs(bulk_data["C"][1] - SOFT_X) < 1e-10

# Film matrices against independently diagonalized bulk matrices.
for model in models.values():
    for N in (5, 9, 16):
        for kx, ky in ((0, 0), (1.1, 0.4), (4.7, 2.3)):
            sampled = sorted(bulk_edge(model, [kx, ky, 2 * n * np.pi / ((N + 1) * A0)])
                             for n in range(1, N + 1))
            assert np.allclose(film_levels(model, N, kx, ky), sampled, atol=1e-9)

results = {}
for N in (16, 9):
    for name, model in models.items():
        levels = film_levels(model, N)
        step = 0.02
        mass_fd = H2M * step**2 / (film_levels(model, N, step, 0)[0] - levels[0])
        # Finite wavevector leaves a small fourth-order term.
        assert abs(mass_fd / plane_mass(model, N) - 1) < 2e-3
        results[N, name] = (levels[0] - GAP, levels[1] - GAP, mass_fd)

# Thick-film laws from explicit matrices.
thick = {name: film_levels(model, 299)[0] - GAP for name, model in models.items()}
mid = {name: film_levels(models[name], 149)[0] - GAP for name in "AC"}
mass_ratio = thick["B"] / thick["A"]
assert abs(mass_ratio / (MASS / WRONG_MASS) - 1) < 2e-3
difference_ratio = (mid["C"] - mid["A"]) / (thick["C"] - thick["A"])
# Higher powers of inverse thickness remain at a few percent.
assert abs(difference_ratio - 16) < 0.6

# Same bulk model, different termination.
N = 16
cation_film = film_levels(ref, N, cation_ends=True)
neumann_G = 8 * (1 - np.cos(np.arange(N) * np.pi / N))
assert np.allclose(cation_film, band(ref, neumann_G), atol=1e-9)
assert abs(cation_film[0] - GAP) < 1e-9

# Rough sizes of omitted effects, for model A in the thicker film.
L = (N + 1) * A0 / 2
E1, E2, m_plane = results[N, "A"]
eps_cont = H2M / MASS * (np.pi / L)**2
hard = brentq(lambda e: e * (1 + e / GAP) - eps_cont, 0, 2)


def finite_well(barrier, barrier_mass):
    def mismatch(e):
        k = np.sqrt(MASS * e * (1 + e / GAP) / H2M)
        kappa = np.sqrt(barrier_mass * (barrier - e) / H2M)
        return (k / (MASS * (1 + e / GAP)) * np.sin(k * L / 2)
                - kappa / barrier_mass * np.cos(k * L / 2))
    return brentq(mismatch, 1e-8, min(hard, barrier * (1 - 1e-10)))


SEMI_BARRIER, SEMI_MASS = 0.5, 0.075
OXIDE_BARRIER, OXIDE_MASS = 2.5, 0.30
semi_shift = finite_well(SEMI_BARRIER, SEMI_MASS) - hard
oxide_shift = finite_well(OXIDE_BARRIER, OXIDE_MASS) - hard
SO = 0.33
G1 = 8 * (1 - np.cos(np.pi / (N + 1)))
eps_lattice = curvature(MASS) * G1
so_norm = 2 / GAP + 1 / (GAP + SO)
so_level = brentq(lambda e: e - eps_lattice *
                  (2 / (GAP + e) + 1 / (GAP + SO + e)) / so_norm, 0, 2)
COLD_GAP_RISE = 0.07
cold = Model(GAP + COLD_GAP_RISE, ref.P, 0.0)
cold_shift = band(cold, G1) - cold.gap - E1
L_OFFSET, L_LONG, L_TRANS = 0.5, 1.5, 0.12
inverse_L_mass = 1 / (3 * L_LONG) + 2 / (3 * L_TRANS)
L_level = L_OFFSET + H2M * inverse_L_mass * (np.pi / L)**2
SHEET, PERMITTIVITY = 5e12, 14.0
sheet_nm = SHEET * 1e-14
bending = const.e * SHEET * 1e4 * L * 1e-9 / (8 * PERMITTIVITY * const.epsilon_0)
fermi = 2 * np.pi * H2M * sheet_nm / m_plane

print(f"Rough inputs: Eg={GAP:.3f} eV, mass={MASS:.3f} m0, a={A0:.3f} nm")
print(f"hbar^2/(2m0) = {H2M:.6f} eV nm^2; kT at 300 K = {1000*KT:.2f} meV")
for name, model in models.items():
    print(f"Model {name}: P={model.P:.4f} eV^2, w={model.w:.4f} eV, V={np.sqrt(3*model.P):.4f} eV")
    g, x, l, m = bulk_data[name]
    print(f"  bulk energies: Gamma={g:.4f}, X={x:.4f}, L={l:.4f} eV")
    print(f"  bulk mass={m:.4f} m0; alpha={alpha[name]:.4f} 1/eV")
for planes in (16, 9):
    thickness = (planes + 1) * A0 / 2
    k1 = np.pi / thickness
    print(f"Film: {planes} cation planes, L={thickness:.4f} nm, k1={k1:.4f} 1/nm")
    print(f"  k1 as fraction of Gamma-X distance = {k1*A0/(2*np.pi):.4f}")
    para = H2M / MASS * k1**2
    print(f"  parabolic levels above Eg for A: {para:.4f}, {4*para:.4f} eV")
    for name in models:
        e1, e2, m = results[planes, name]
        print(f"  {name}: levels above Eg={e1:.4f}, {e2:.4f} eV; in-plane mass={m:.4f} m0")
    for name in "BC":
        shifts = [1000 * (results[planes, name][i] - results[planes, "A"][i]) for i in (0, 1)]
        print(f"  {name} minus A: first={shifts[0]:.1f}, second={shifts[1]:.1f} meV")
print(f"Thick film, 299 planes: B/A confinement ratio = {mass_ratio:.5f}")
print(f"  inverse bulk-mass ratio = {MASS/WRONG_MASS:.5f}")
print(f"C-A difference ratio when L doubles from {150*A0/2:.1f} nm = {difference_ratio:.3f}")
print(f"Cation-ended A, 16 planes: levels above Eg = {abs(cation_film[0]-GAP):.4f}, {cation_film[1]-GAP:.4f} eV")
print(f"Neglected effects below: model A, L={L:.3f} nm, rough inputs")
print(f"Semiconductor barrier {SEMI_BARRIER:.2f} eV, mass {SEMI_MASS:.3f} m0: shift={1000*semi_shift:.1f} meV")
print(f"Oxide barrier {OXIDE_BARRIER:.2f} eV, mass {OXIDE_MASS:.3f} m0: shift={1000*oxide_shift:.1f} meV")
print(f"Spin-orbit splitting {SO:.2f} eV at fixed mass: shift={1000*(so_level-E1):.1f} meV")
print(f"Cooling raises Eg by {COLD_GAP_RISE:.2f} eV at fixed P: confinement shift={1000*cold_shift:.1f} meV")
print(f"L valley: bulk offset={L_OFFSET:.2f} eV, masses={L_LONG:.2f}, {L_TRANS:.2f} m0")
print(f"  L-valley film level above Gamma edge = {L_level:.4f} eV")
print(f"Sheet density={SHEET:.1e} cm^-2; relative permittivity={PERMITTIVITY:.1f}")
print(f"  center-to-edge band bending for uniform charge balanced equally from both sides={1000*bending:.1f} meV")
print(f"  zero-temperature parabolic Fermi energy above subband={1000*fermi:.1f} meV")
print("all assertions hold")
```

Output:

```
Rough inputs: Eg=0.750 eV, mass=0.043 m0, a=0.587 nm
hbar^2/(2m0) = 0.038100 eV nm^2; kT at 300 K = 25.85 meV
Model A: P=1.9286 eV^2, w=0.0000 eV, V=2.4054 eV
  bulk energies: Gamma=0.7500, X=5.9426, L=5.2003 eV
  bulk mass=0.0430 m0; alpha=1.3333 1/eV
Model B: P=0.9078 eV^2, w=0.1718 eV, V=1.6503 eV
  bulk energies: Gamma=0.7500, X=5.9426, L=4.9930 eV
  bulk mass=0.0800 m0; alpha=1.1676 1/eV
Model C: P=2.4308 eV^2, w=-0.6697 eV, V=2.7005 eV
  bulk energies: Gamma=0.7500, X=3.0000, L=2.8717 eV
  bulk mass=0.0430 m0; alpha=1.6806 1/eV
Film: 16 cation planes, L=4.9895 nm, k1=0.6296 1/nm
  k1 as fraction of Gamma-X distance = 0.0588
  parabolic levels above Eg for A: 0.3513, 1.4051 eV
  A: levels above Eg=0.2601, 0.7124 eV; in-plane mass=0.0735 m0
  B: levels above Eg=0.1594, 0.4887 eV; in-plane mass=0.1096 m0
  C: levels above Eg=0.2424, 0.6064 eV; in-plane mass=0.0837 m0
  B minus A: first=-100.7, second=-223.7 meV
  C minus A: first=-17.7, second=-106.0 meV
Film: 9 cation planes, L=2.9350 nm, k1=1.0704 1/nm
  k1 as fraction of Gamma-X distance = 0.1000
  parabolic levels above Eg for A: 1.0152, 4.0607 eV
  A: levels above Eg=0.5714, 1.3821 eV; in-plane mass=0.1113 m0
  B: levels above Eg=0.3814, 1.0381 eV; in-plane mass=0.1487 m0
  C: levels above Eg=0.4995, 1.0454 eV; in-plane mass=0.1430 m0
  B minus A: first=-190.0, second=-343.9 meV
  C minus A: first=-71.9, second=-336.6 meV
Thick film, 299 planes: B/A confinement ratio = 0.53793
  inverse bulk-mass ratio = 0.53750
C-A difference ratio when L doubles from 44.0 nm = 15.769
Cation-ended A, 16 planes: levels above Eg = 0.0000, 0.2861 eV
Neglected effects below: model A, L=4.989 nm, rough inputs
Semiconductor barrier 0.50 eV, mass 0.075 m0: shift=-143.7 meV
Oxide barrier 2.50 eV, mass 0.300 m0: shift=-127.9 meV
Spin-orbit splitting 0.33 eV at fixed mass: shift=4.6 meV
Cooling raises Eg by 0.07 eV at fixed P: confinement shift=-13.7 meV
L valley: bulk offset=0.50 eV, masses=1.50, 0.12 m0
  L-valley film level above Gamma edge = 0.5873 eV
Sheet density=5.0e+12 cm^-2; relative permittivity=14.0
  center-to-edge band bending for uniform charge balanced equally from both sides=40.3 meV
  zero-temperature parabolic Fermi energy above subband=162.9 meV
all assertions hold
```
